**Vacuum-level step of a polar boron nitride bilayer**

A neutral sheet with total out-of-plane dipole density p has the potential step ΔV = p/ε0 between the vacuum above and below, where ε0 is the vacuum permittivity. For p = 2 pC/m the output gives 0.2259 V, and −0.2259 V for the reversed stacking. The program asserts the step relation by integrating Gauss's law through a non-uniform dielectric, and the finite-disc formula by a direct Coulomb sum over lattice dipoles. A four-orbital tight-binding bilayer is diagonalized to assert that a slide by one bond vector from one polar stacking to the other reverses p, that p vanishes halfway, and that antiparallel layers have no dipole at the three slides tried. Its magnitude of 2.09 pC/m rests on round model parameters and is not a prediction. Further assertions cover the offset from trapped charge, the reduction by stripe domains in a free-standing bilayer and the reduction by in-plane lattice vibration. For the example these are an offset of 0.052 V and factors of 0.960 and about 0.985. The last factor is not the net effect of vibration: it leaves out vibration of the layer spacing, which in the same tight-binding model raises the mean dipole by roughly 10% or more.

## Program and output

```python
"""Vacuum-level step of a polar bilayer and its reversal by sliding.

Result under test: a neutral sheet with total out-of-plane dipole density p
(C/m, positive along +z) has V(above) - V(below) = p/eps0, and in a
parallel-stacked BN bilayer a slide by one bond vector from one polar stacking
to the other reverses p.
Symbols: a lattice constant, d layer spacing, tau bond vector, s slide of the
upper layer, G shortest reciprocal vector length, u rms relative displacement
per in-plane component, w stripe-domain width, h height of trapped charge.
The tight-binding bilayer tests symmetry; its magnitude is not a prediction.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, cumulative_trapezoid, trapezoid

e, eps0, hbar, kB = const.e, const.epsilon_0, const.hbar, const.k
nm, pC = 1e-9, 1e-12

# ---------- inputs of the worked example (rough BN values) ----------
p = 2.0 * pC
a, d = 0.250 * nm, 0.333 * nm
area = np.sqrt(3) / 2 * a**2
G = 4 * np.pi / (np.sqrt(3) * a)
step = p / eps0

# ---------- Gauss law with trapped charge and non-uniform dielectric ----------
eps_spacer, n_trap, h = 3.5, 1e15, 10 * nm
z = np.linspace(0, 20, 40001) * nm
centre = 12 * nm
x = (z - centre) / nm
eps_rel = (1 + (eps_spacer - 1) * 0.5 * (1 - np.tanh((z / nm - 10.5) / 0.03))
           + 2.0 * np.exp(-(x / 0.33)**4))


def gaussian(position, middle, width):
    """Normalized profile; position, middle and width in nm, result in 1/m."""
    return (np.exp(-0.5 * ((position - middle) / width)**2)
            / (width * np.sqrt(2 * np.pi) * nm))


def gated_profile(orientation):
    """Potential of top vacuum relative to gate, and total charge density."""
    y = orientation * x
    bare = 0.02 * (gaussian(y, 0.17, 0.04) - gaussian(y, -0.12, 0.07))
    free = bare + e * n_trap * gaussian(z / nm, h / nm, 0.05)
    displacement = cumulative_trapezoid(free, z, initial=0)
    displacement -= displacement[-1]
    field = displacement / (eps0 * eps_rel)
    total = eps0 * np.gradient(field, z)
    return -trapezoid(field, z), total, trapezoid(bare * (z - centre), z)


v_up, rho_up, bare_up = gated_profile(+1)
v_down, rho_down, _ = gated_profile(-1)
p_total = trapezoid((z - centre) * (rho_up - rho_down) / 2, z)
offset = e * n_trap * h / (eps0 * eps_spacer)
assert abs((v_up - v_down) / 2 / (p_total / eps0) - 1) < 1e-4
assert abs((v_up + v_down) / 2 / offset - 1) < 1e-3
assert p_total < 0.7 * bare_up       # the bare dipole would give a wrong step

# ---------- direct Coulomb sum over a disc of lattice dipoles ----------
a1 = a * np.array([1.0, 0.0])
a2 = a * np.array([0.5, np.sqrt(3) / 2])
tau = (a1 + a2) / 3
radius = 100 * nm
i, j = np.meshgrid(np.arange(-470, 471), np.arange(-470, 471))
sites = i.ravel()[:, None] * a1 + j.ravel()[:, None] * a2
sites = sites[np.sum(sites**2, axis=1) < radius**2]


def dipole_sum(lateral, height):
    r2 = np.sum((sites - lateral)**2, axis=1) + height**2
    return p * area * height / (4 * np.pi * eps0) * np.sum(r2**-1.5)


z_probe = 1.0 * nm
disc_step = (dipole_sum(np.zeros(2), z_probe)
             - dipole_sum(np.zeros(2), -z_probe))
disc_formula = step * (1 - z_probe / np.hypot(z_probe, radius))
assert abs(disc_step / disc_formula - 1) < 1e-5
z_near = 0.3 * nm
ripple = dipole_sum(np.zeros(2), z_near) - dipole_sum(tau, z_near)
ripple_formula = 9 * step / 2 * np.exp(-G * z_near)
assert abs(ripple / ripple_formula - 1) < 0.01

# ---------- tight-binding bilayer: dipole as a function of slide ----------
onsite, t_in, t_out, decay = 3.5, -2.3, 0.5, 0.045 * nm   # eV, eV, eV, m
recip = 2 * np.pi * np.linalg.inv(np.array([a1, a2])).T
frac = np.arange(18) / 18
k_points = np.array([f * recip[0] + g * recip[1] for f in frac for g in frac])
cells = np.array([m * a1 + n * a2 for m in range(-7, 8) for n in range(-7, 8)])
bonds = np.array([tau, tau - a1, tau - a2])
in_plane = t_in * np.exp(1j * k_points @ bonds.T).sum(axis=1)


def layer_dipole(s, parallel=True):
    """Dipole density (C/m) from the layer populations of the filled bands."""
    lower = [np.zeros(2), tau]                           # B, N
    upper = [s, s + tau if parallel else s - tau]        # B, N
    ham = np.zeros((len(k_points), 4, 4), complex)
    for b in (0, 2):
        ham[:, b, b], ham[:, b + 1, b + 1] = onsite, -onsite
    ham[:, 0, 1] = in_plane
    ham[:, 2, 3] = in_plane if parallel else in_plane.conj()
    for m in range(2):
        for n in range(2):
            vec = cells + upper[n] - lower[m]
            r = np.sqrt(np.sum(vec**2, axis=1) + d**2)
            hop = t_out * np.exp(-(r - d) / decay) * (d / r)**2
            ham[:, m, 2 + n] = np.exp(1j * k_points @ vec.T) @ hop
    ham = np.triu(ham) + np.conj(np.swapaxes(np.triu(ham, 1), 1, 2))
    vectors = np.linalg.eigh(ham)[1]
    weight = 2 * np.sum(np.abs(vectors[:, :, :2])**2, axis=2).mean(axis=0)
    return -e * (weight[2:].sum() - weight[:2].sum()) / 2 * d / area


p_ab, p_ba = layer_dipole(tau), layer_dipole(2 * tau)
p_half, p_aa = layer_dipole(1.5 * tau), layer_dipole(0 * tau)
generic = 0.37 * a1 + 0.11 * a2
p_anti = max(abs(layer_dipole(s, parallel=False))
             for s in (tau, 2 * tau, generic))
assert abs(p_ab) > 0.01 * pC
assert abs(p_ba / p_ab + 1) < 1e-6
assert abs(layer_dipole(-generic) + layer_dipole(generic)) < 1e-6 * abs(p_ab)
assert max(abs(p_half), abs(p_aa), p_anti) < 1e-6 * abs(p_ab)


def first_harmonic(s):
    phases = [recip[0] @ s, recip[1] @ s, -(recip[0] + recip[1]) @ s]
    return np.sum(np.sin(phases)) / (1.5 * np.sqrt(3))


harmonic_error = max(abs(layer_dipole(s) / p_ab - first_harmonic(s))
                     for s in (0.5 * tau, 1.2 * tau, generic))
assert harmonic_error < 0.05

# ---------- in-plane vibration at the temperature of use ----------
temperature, shear_freq, speed = 300.0, 1.1e12, 1.5e4
mu = (10.81 + 14.007) * const.atomic_mass / 2


def mode_variance(omega):
    return (hbar / (2 * mu * omega)
            / np.tanh(hbar * omega / (2 * kB * temperature)))


omega_test = 5e13
lowering = np.diag(np.sqrt(np.arange(1, 80)), 1)
position = np.sqrt(hbar / (2 * mu * omega_test)) * (lowering + lowering.T)
boltzmann = np.exp(-hbar * omega_test * np.arange(80) / (kB * temperature))
thermal_x2 = np.sum(np.diag(position @ position) * boltzmann) / boltzmann.sum()
assert abs(thermal_x2 / mode_variance(omega_test) - 1) < 1e-8

q_max = np.sqrt(4 * np.pi / area)
u2 = quad(lambda y: 2 * y * mode_variance(
    np.hypot(2 * np.pi * shear_freq, speed * q_max * y)), 0, 1)[0]
u = np.sqrt(u2)
vib_factor = np.exp(-G**2 * u2 / 2)
nodes, weights = np.polynomial.hermite.hermgauss(5)
averaged = sum(wx * wy * layer_dipole(tau + np.sqrt(2) * u * np.array([nx, ny]))
               for nx, wx in zip(nodes, weights)
               for ny, wy in zip(nodes, weights)) / np.pi
assert abs((1 - averaged / p_ab) / (1 - vib_factor) - 1) < 0.15

# ---------- alternating stripe domains, free-standing bilayer ----------
w, z_tip = 500 * nm, 10 * nm
stripe_factor = 4 / np.pi * np.arctan(np.exp(-np.pi * z_tip / w))
ratio = z_tip / w


def kernel(y):
    return ratio / (np.pi * (y**2 + ratio**2))


stripe_sum = 2 * quad(kernel, 0, 0.5)[0]
for n in range(1, 300):
    stripe_sum += 2 * (-1)**n * quad(kernel, n - 0.5, n + 0.5)[0]
assert abs(stripe_sum - stripe_factor) < 1e-6

# ---------- results ----------
gap = 6.0
assert 0.22 < step < 0.235
print(f"dipole density p: {p / pC:.2f} pC/m")
print(f"vacuum permittivity: {eps0:.5e} F/m")
print(f"potential step, up stacking: {step:+.4f} V")
print(f"potential step, down stacking: {-p / eps0:+.4f} V")
print(f"electron vacuum-level change, up stacking: {-step:+.4f} eV")
print(f"up/down contrast, domain width >> gate distance: {2 * step:.4f} V")
print(f"lattice constant a: {a / nm:.3f} nm")
print(f"layer spacing d: {d / nm:.3f} nm")
print(f"cell area: {area / nm**2:.5f} nm^2")
print(f"equivalent charge transfer per cell: {p * area / (e * d):.5f} e")
print(f"mean field over d: {step / d / 1e8:.2f} MV/cm")
print(f"polarization p/(2d): {p / (2 * d) * 100:.3f} uC/cm2")
print(f"Gauss test, bare dipole: {bare_up / pC:.3f} pC/m")
print(f"Gauss test, total dipole: {p_total / pC:.3f} pC/m")
print(f"Gauss test, half difference of steps: {(v_up - v_down) / 2:.4f} V")
print(f"Gauss test, total dipole/eps0: {p_total / eps0:.4f} V")
print(f"disc radius: {radius / nm:.0f} nm; probe height: {z_probe / nm:.1f} nm")
print(f"Coulomb sum over disc: {disc_step:.5f} V")
print(f"disc formula: {disc_formula:.5f} V")
print(f"reciprocal length G: {G * nm:.2f} 1/nm")
print(f"point-dipole ripple at {z_near / nm:.1f} nm: {ripple * 1e3:.3f} mV")
print(f"ripple formula at 1 nm: {4.5 * step * np.exp(-G * nm):.1e} V")
print(f"tight-binding p, slide tau: {p_ab / pC:+.4f} pC/m")
print(f"tight-binding p, slide 2 tau: {p_ba / pC:+.4f} pC/m")
print(f"tight-binding |p|, slide 1.5 tau: {abs(p_half) / pC:.1e} pC/m")
print(f"tight-binding |p|, slide 0: {abs(p_aa) / pC:.1e} pC/m")
print(f"tight-binding largest |p|, antiparallel: {p_anti / pC:.1e} pC/m")
print(f"largest first-harmonic error, share of p(tau): {harmonic_error:.4f}")
print(f"trapped charge density: {n_trap / 1e4:.1e} 1/cm2")
print(f"its height h: {h / nm:.0f} nm; spacer permittivity: {eps_spacer:.1f}")
print(f"common offset from trapped charge: {offset:.4f} V")
print(f"offset / step: {offset / step:.3f}")
print(f"stripe width: {w / nm:.0f} nm; probe height: {z_tip / nm:.0f} nm")
print(f"stripe reduction factor: {stripe_factor:.4f}")
print(f"step at stripe centre: {step * stripe_factor:.4f} V")
print(f"temperature: {temperature:.0f} K")
print(f"rough shear frequency: {shear_freq / 1e12:.1f} THz")
print(f"rough sound speed: {speed / 1e3:.0f} km/s")
print(f"rms relative displacement u: {u / nm:.5f} nm")
print(f"in-plane vibration reduction factor: {vib_factor:.4f}")
print(f"step after in-plane vibration factor: {step * vib_factor:.4f} V")
print(f"rough band gap: {gap:.1f} eV; step energy / gap: {step / gap:.4f}")
print("no test failed")
```

Output:

```
dipole density p: 2.00 pC/m
vacuum permittivity: 8.85419e-12 F/m
potential step, up stacking: +0.2259 V
potential step, down stacking: -0.2259 V
electron vacuum-level change, up stacking: -0.2259 eV
up/down contrast, domain width >> gate distance: 0.4518 V
lattice constant a: 0.250 nm
layer spacing d: 0.333 nm
cell area: 0.05413 nm^2
equivalent charge transfer per cell: 0.00203 e
mean field over d: 6.78 MV/cm
polarization p/(2d): 0.300 uC/cm2
Gauss test, bare dipole: 5.800 pC/m
Gauss test, total dipole: 1.962 pC/m
Gauss test, half difference of steps: 0.2216 V
Gauss test, total dipole/eps0: 0.2216 V
disc radius: 100 nm; probe height: 1.0 nm
Coulomb sum over disc: 0.22362 V
disc formula: 0.22362 V
reciprocal length G: 29.02 1/nm
point-dipole ripple at 0.3 nm: 0.168 mV
ripple formula at 1 nm: 2.5e-13 V
tight-binding p, slide tau: -2.0893 pC/m
tight-binding p, slide 2 tau: +2.0893 pC/m
tight-binding |p|, slide 1.5 tau: 2.2e-13 pC/m
tight-binding |p|, slide 0: 2.2e-13 pC/m
tight-binding largest |p|, antiparallel: 2.2e-13 pC/m
largest first-harmonic error, share of p(tau): 0.0003
trapped charge density: 1.0e+11 1/cm2
its height h: 10 nm; spacer permittivity: 3.5
common offset from trapped charge: 0.0517 V
offset / step: 0.229
stripe width: 500 nm; probe height: 10 nm
stripe reduction factor: 0.9600
step at stripe centre: 0.2169 V
temperature: 300 K
rough shear frequency: 1.1 THz
rough sound speed: 15 km/s
rms relative displacement u: 0.00598 nm
in-plane vibration reduction factor: 0.9851
step after in-plane vibration factor: 0.2225 V
rough band gap: 6.0 eV; step energy / gap: 0.0376
no test failed
```
